**Ion-matrix sheath around a cylinder: numerical tests**

The program tests $V_0=2\pi n[b^2\ln(b/a)-(b^2-a^2)/2]$ in atomic units, where $a$ is the cylinder radius, $b$ the outer sheath radius, $n$ the ion density and $V_0$ the size of the applied voltage. It asserts that a finite-difference Poisson solution with zero field at the edge gives the same $b$ and the same potential profile. It also asserts the charge-shell integral, the slope $dV_0/db$, the unit conversion, the weak-curvature law and, for five radii, that the sheath is thinner than at a flat wall. For $a=5$ mm, $V_0=10$ kV and $n=10^{16}\ \mathrm{m^{-3}}$, the output gives $b=13.80$ mm and a thickness of 8.80 mm. With electrons taken to follow the voltage at once, moving ion shells put the edge at 13.84 mm after a 10 ns linear rise and at 15.18 mm after 100 ns; the program asserts that the 100 ns result is stable when the steps and shells are made coarser. Electrons at 3 eV blur the edge over 0.44 mm and change the surface field by about 0.02%. A collisionless presheath present before the pulse raises $b$ to 13.99 mm if the thickness of the old sheath is neglected. This is a low estimate: solving Poisson's equation for the same cold ions, which the program does not do, gives about 14.13 mm, an increase of 2.4% instead of 1.4%.

## Numerical verification

```python
"""Ion-matrix sheath around a long cylinder, just after a negative voltage step.
Result under test (atomic units, ion charge 1):
    V0 = 2 pi n [b^2 ln(b/a) - (b^2-a^2)/2]
a: cylinder radius, b: outer sheath radius, n: uniform ion density,
V0: size of the applied voltage. Electrons are absent for a<r<b and ions
are at rest. Numerical work uses mm, V and ns.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import lambertw

radius = 5.0
voltage = 1.0e4
density_m3 = 1.0e16
density = density_m3 * 1e-9
electron_temperature = 3.0
ion_mass_u = 28.0

hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_mm = const.physical_constants["Bohr radius"][0] * 1e3
coulomb = hartree_ev * bohr_mm
strength = 2 * np.pi * density * coulomb       # 2 pi n, in V/mm^2


def sheath_radius(a, volts):
    k = volts / (strength * a**2)
    return a * np.exp(0.5 * (1 + lambertw((2 * k - 1) / np.e).real))


def voltage_for_edge(b, a=radius):
    return strength * (b**2 * np.log(b / a) - (b**2 - a**2) / 2)


edge = sheath_radius(radius, voltage)
thickness = edge - radius
planar = np.sqrt(voltage / strength)
surface_field = strength * (edge**2 - radius**2) / radius

# Unit conversion against SI constants.
si_strength = const.e * density_m3 / (2 * const.epsilon_0) * 1e-6
assert abs(strength / si_strength - 1) < 1e-8


# Finite-difference Poisson problem: the zero-field condition selects b.
def poisson_grid(b, cells=2000):
    r = np.linspace(radius, b, cells + 1)
    h = r[1] - r[0]
    left, right = r[1:-1] - h / 2, r[1:-1] + h / 2
    matrix = np.zeros((3, cells - 1))
    matrix[0, 1:] = right[:-1]
    matrix[1] = -(left + right)
    matrix[2, :-1] = left[1:]
    source = -2 * strength * r[1:-1] * h**2
    source[0] += left[0] * voltage
    phi = np.zeros(cells + 1)
    phi[0] = -voltage
    phi[1:-1] = solve_banded((1, 1), matrix, source)
    slope = (3 * phi[-1] - 4 * phi[-2] + phi[-3]) / (2 * h)
    return r, phi, slope


edge_grid = brentq(lambda b: poisson_grid(b)[2], 1.5 * radius, 5 * radius)
assert abs(edge_grid / edge - 1) < 1e-5
r_grid, phi_grid, _ = poisson_grid(edge)
phi_formula = -strength * (edge**2 * np.log(edge / r_grid)
                           - (edge**2 - r_grid**2) / 2)
assert np.max(np.abs(phi_grid - phi_formula)) < 1e-4 * voltage
h_grid = r_grid[1] - r_grid[0]
wall_slope = (-3 * phi_grid[0] + 4 * phi_grid[1] - phi_grid[2]) / (2 * h_grid)
assert abs(wall_slope / surface_field - 1) < 1e-4

# Charge shells, slope of V0(b), planar bound and weak-curvature law.
shell_voltage = 2 * strength * quad(
    lambda r: r * np.log(r / radius), radius, edge)[0]
assert abs(shell_voltage / voltage - 1) < 1e-8
step = 1e-3
numeric_slope = (voltage_for_edge(edge + step)
                 - voltage_for_edge(edge - step)) / (2 * step)
edge_slope = 2 * strength * edge * np.log(edge / radius)
assert abs(numeric_slope / edge_slope - 1) < 1e-6
for a_test in (0.1, 1.0, 5.0, 50.0, 500.0):
    assert sheath_radius(a_test, voltage) - a_test < planar
a_large = 100 * planar
relative_shift = (sheath_radius(a_large, voltage) - a_large) / planar - 1
assert abs(relative_shift / (-planar / (6 * a_large)) - 1) < 0.02

# Newton iteration for x=b/a.
scaled_voltage = voltage / (strength * radius**2)
newton = [3.0]
for _ in range(4):
    x = newton[-1]
    residual = x**2 * np.log(x) - (x**2 - 1) / 2 - scaled_voltage
    newton.append(x - residual / (2 * x * np.log(x)))
assert abs(newton[-1] * radius - edge) < 1e-7

# Plasma times and motion of ion shells during a linear voltage rise.
light_mm_ns = const.c * 1e-6
ion_rest_ev = ion_mass_u * const.atomic_mass * const.c**2 / const.e
electron_rest_ev = const.m_e * const.c**2 / const.e
ion_time = np.sqrt(ion_rest_ev / (2 * strength)) / light_mm_ns
electron_time = np.sqrt(electron_rest_ev / (2 * strength)) / light_mm_ns


def edge_after_rise(rise, steps=1000, spacing=0.01):
    cells = int(round((40.0 - radius) / spacing))
    start = radius + (np.arange(cells) + 0.5) * spacing
    charge = 2 * strength * start * spacing
    r, speed = start.copy(), np.zeros(cells)
    dt = rise / steps
    for i in range(steps + 1):
        volts = voltage * i / steps
        drop = charge * np.log(r / radius)
        total = np.cumsum(drop)
        last = int(np.searchsorted(total, volts))
        assert last < cells
        fraction = (volts - total[last] + drop[last]) / drop[last]
        if i == steps:
            break
        bared = charge.copy()
        bared[last] *= fraction
        bared[last + 1:] = 0
        outside = np.cumsum(bared[::-1])[::-1] - bared / 2
        speed -= outside / r * light_mm_ns**2 / ion_rest_ev * dt
        r = np.maximum(r + speed * dt, radius)
    assert np.all(np.diff(r[r > radius]) > 0)
    lost = np.sum(charge[(start < edge) & (r <= radius)])
    return (radius + (last + fraction) * spacing,
            lost / np.sum(charge[start < edge]))


rises = (1.0, 10.0, 100.0)
moving = [edge_after_rise(rise) for rise in rises]
coarse = edge_after_rise(100.0, steps=500, spacing=0.02)
assert abs(moving[0][0] - edge) < 0.01
assert abs(coarse[0] - moving[-1][0]) < 0.03
assert edge < moving[1][0] < moving[2][0]


# Warm Boltzmann electrons, integrated inward from the plasma.
def warm_sheath(temperature):
    debye = np.sqrt(temperature / (2 * strength))

    def slope(r, y):
        return [y[1], -y[1] / r
                - 2 * strength * (1 - np.exp(y[0] / temperature))]

    levels = (0.9, 0.5, 0.1)
    events = [lambda r, y, f=f: y[0] - temperature * np.log(f)
              for f in levels]

    def integrate(outer, marks=None):
        small = 1e-3 * temperature
        return solve_ivp(slope, (outer, radius), [-small, small / debye],
                         method="DOP853", rtol=1e-9, atol=1e-9, events=marks)

    outer = brentq(lambda r: integrate(r).y[0, -1] + voltage,
                   edge, edge + 15 * debye, xtol=1e-9)
    result = integrate(outer, events)
    marks = [times[0] for times in result.t_events]
    return debye, marks, result.y[1, -1]


debye, density_marks, warm_field = warm_sheath(electron_temperature)
_, cold_marks, cold_field = warm_sheath(electron_temperature / 10)
blur = density_marks[0] - density_marks[2]
cold_blur = cold_marks[0] - cold_marks[2]
assert abs(warm_field / surface_field - 1) < 2e-3
assert abs(cold_field / surface_field - 1) < 2e-4
assert abs(density_marks[1] - edge) < debye
assert abs(cold_marks[1] - edge) < 0.5 * abs(density_marks[1] - edge)
assert abs(blur / cold_blur / np.sqrt(10) - 1) < 0.05


# Presheath: cold radial inflow and isothermal electrons before the pulse.
# The thickness of the old sheath is neglected, so the rise in b is a low estimate.
def inflow_speed(r):
    return np.sqrt(-lambertw(-np.exp(-1) * (radius / r)**2).real)


def presheath_density(r):
    return np.exp(-inflow_speed(r)**2 / 2)


flow = solve_ivp(lambda r, u: -u / (r * (1 - u**2)),
                 (3 * radius, 1.1 * radius), [inflow_speed(3 * radius)],
                 rtol=1e-9, atol=1e-11)
assert abs(flow.y[0, -1] - inflow_speed(1.1 * radius)) < 1e-6


def presheath_voltage(b):
    return 2 * strength * quad(
        lambda r: presheath_density(r) * r * np.log(r / radius),
        radius, b)[0]


presheath_edge = brentq(lambda b: presheath_voltage(b) - voltage,
                        edge, 2 * edge)
assert presheath_edge > edge

dose_cm2 = density_m3 * (edge**2 - radius**2) * 1e-6 / (2 * radius * 1e-3)
dose_cm2 *= 1e-4
print(f"cylinder radius a = {radius:.3f} mm")
print(f"applied potential = {-voltage / 1e3:.3f} kV")
print(f"ion density n = {density_m3:.3e} m^-3")
print(f"ion density for arithmetic = {density:.3e} mm^-3")
print(f"Coulomb constant = {coulomb:.6e} V mm")
print(f"2 pi n = {strength:.4f} V/mm^2")
print(f"scaled voltage K = {scaled_voltage:.5f} (no unit)")
for i, x in enumerate(newton):
    print(f"Newton value {i} of b/a = {x:.6f} (no unit)")
print(f"outer sheath radius b = {edge:.4f} mm")
print(f"outer sheath radius b = {edge * 1e7:.4e} angstrom")
print(f"b from Poisson grid = {edge_grid:.4f} mm")
print(f"voltage needed for b=13.8 mm = {voltage_for_edge(13.8)/1e3:.4f} kV")
print(f"sheath thickness b-a = {thickness:.4f} mm")
print(f"planar thickness s0 = {planar:.4f} mm")
print(f"inward surface field = {surface_field / 1e3:.4f} kV/mm")
print(f"slope dV0/db at edge = {edge_slope / 1e3:.4f} kV/mm")
print(f"bared ions per surface area = {dose_cm2:.4e} cm^-2")
print(f"ion mass (N2+, rounded) = {ion_mass_u:.1f} u")
print(f"inverse electron plasma frequency = {electron_time:.4f} ns")
print(f"inverse ion plasma frequency = {ion_time:.3f} ns")
for rise, (moved_edge, lost) in zip(rises, moving):
    print(f"edge after {rise:.0f} ns rise = {moved_edge:.3f} mm")
    print(f"matrix ions lost in {rise:.0f} ns rise = {100 * lost:.2f} %")
print(f"electron temperature = {electron_temperature:.1f} eV")
print(f"Debye length = {debye:.4f} mm")
print(f"radius at half electron density = {density_marks[1]:.4f} mm")
print(f"10 to 90 % electron-edge width = {blur:.4f} mm")
print(f"warm-electron field change = "
      f"{100 * (warm_field / surface_field - 1):.4f} %")
print(f"presheath density ratio at r=2a = "
      f"{presheath_density(2 * radius):.4f} (no unit)")
print(f"presheath density ratio at b = "
      f"{presheath_density(edge):.4f} (no unit)")
print(f"outer radius with presheath (thin old sheath) = {presheath_edge:.4f} mm")
print(f"presheath radius change (thin old sheath) = {100*(presheath_edge/edge-1):.3f} %")
print("no test failed")
```

Printed output:

```
cylinder radius a = 5.000 mm
applied potential = -10.000 kV
ion density n = 1.000e+16 m^-3
ion density for arithmetic = 1.000e+07 mm^-3
Coulomb constant = 1.439965e-06 V mm
2 pi n = 90.4756 V/mm^2
scaled voltage K = 4.42108 (no unit)
Newton value 0 of b/a = 3.000000 (no unit)
Newton value 1 of b/a = 2.777533 (no unit)
Newton value 2 of b/a = 2.759450 (no unit)
Newton value 3 of b/a = 2.759332 (no unit)
Newton value 4 of b/a = 2.759332 (no unit)
outer sheath radius b = 13.7967 mm
outer sheath radius b = 1.3797e+08 angstrom
b from Poisson grid = 13.7967 mm
voltage needed for b=13.8 mm = 10.0085 kV
sheath thickness b-a = 8.7967 mm
planar thickness s0 = 10.5132 mm
inward surface field = 2.9920 kV/mm
slope dV0/db at edge = 2.5339 kV/mm
bared ions per surface area = 1.6535e+10 cm^-2
ion mass (N2+, rounded) = 28.0 u
inverse electron plasma frequency = 0.1773 ns
inverse ion plasma frequency = 40.047 ns
edge after 1 ns rise = 13.797 mm
matrix ions lost in 1 ns rise = 0.00 %
edge after 10 ns rise = 13.836 mm
matrix ions lost in 10 ns rise = 1.42 %
edge after 100 ns rise = 15.180 mm
matrix ions lost in 100 ns rise = 42.00 %
electron temperature = 3.0 eV
Debye length = 0.1288 mm
radius at half electron density = 13.7736 mm
10 to 90 % electron-edge width = 0.4415 mm
warm-electron field change = -0.0196 %
presheath density ratio at r=2a = 0.9504 (no unit)
presheath density ratio at b = 0.9749 (no unit)
outer radius with presheath (thin old sheath) = 13.9858 mm
presheath radius change (thin old sheath) = 1.371 %
no test failed
```
